\section*{The HNC free energy functional and the agreement of the virial and energy routes}

The hypernetted-chain (HNC) equations determine the pair structure of a classical fluid from its pair potentials. We consider two of the ways to reach the pressure from that structure. The virial route averages the forces between particles. The energy route integrates the mean energy to a free energy and differentiates the result with respect to density. We construct a functional that is stationary at the HNC solution, use it to prove that the two routes agree, and apply it to a model of molten KCl.

\subsection*{Premises and conventions}

Consider a homogeneous, isotropic classical fluid of $N$ particles in three dimensions, at number density $\rho$ and temperature $T$, with $\beta=1/(k_BT)$. Species $i$ has a fixed mole fraction $x_i$ and the density $\rho_i=x_i\rho$. The potential energy is a sum of pair potentials $v_{ij}(r)=v_{ji}(r)$, which are differentiable for $r>0$ and depend on neither $T$ nor $\rho$. Each consists of a Coulomb term $z_iz_jq^2/r$ and a remainder that is integrable at large $r$. Here $z_i$ is the charge number, $q^2=e^2/(4\pi\varepsilon_0)$, and the fluid is neutral: $\sum_i x_iz_i=0$.

The pair distribution $g_{ij}(r)=g_{ji}(r)$ is defined so that $\rho_jg_{ij}(r)$ is the mean density of species $j$ at distance $r$ from a particle of species $i$. The total correlation function $h_{ij}=g_{ij}-1$ vanishes at large distance. Integrals and Fourier transforms are written
\begin{equation}
\int_r\equiv\int d^3r,\qquad \int_k\equiv\int\frac{d^3k}{(2\pi)^3},\qquad \hat h(k)=\int_r h(r)\,e^{-i\mathbf k\cdot\mathbf r}.
\end{equation}
Sums over species are taken before integrating. By neutrality, $\sum_{ij}x_ix_jz_iz_jg_{ij}=\sum_{ij}x_ix_jz_iz_jh_{ij}$, so the Coulomb tail enters the energy multiplied by a decaying function.

The Ornstein--Zernike equation defines the direct correlation functions $c_{ij}$:
\begin{equation}
h_{ij}(r)=c_{ij}(r)+\sum_l\rho_l\int d^3r'\,c_{il}(|\mathbf r-\mathbf r'|)\,h_{lj}(r').
\end{equation}
Introduce the matrices $H_{ij}=\sqrt{\rho_i\rho_j}\,\hat h_{ij}$ and $C_{ij}=\sqrt{\rho_i\rho_j}\,\hat c_{ij}$, and the structure factor matrix $S=I+H$, where $I$ is the identity. We require $S$ to be positive definite for $k>0$. The convolution theorem turns the Ornstein--Zernike equation into $H=C+CH=CS$, so that
\begin{equation}\label{oz}
C=HS^{-1}=I-S^{-1}.
\end{equation}
Thus $C$ is symmetric, and $c$ is known once $g$ is given.

The HNC approximation is the premise $g_{ij}=\exp(-\beta v_{ij}+h_{ij}-c_{ij})$, called the closure. Taking the logarithm, we write it as the vanishing of a residual:
\begin{equation}\label{closure}
R_{ij}(r)\equiv\ln g_{ij}+\beta v_{ij}-h_{ij}+c_{ij}=0 .
\end{equation}
Finally, we work in a region of $(\beta,\rho)$ in which Eqs.~\eqref{oz} and \eqref{closure} have a smooth branch of solutions. On this branch the integrals below are taken to converge and to be twice continuously differentiable under the integral sign.

\subsection*{The two routes}

The mean number of pairs with separation in $d^3r$ is $\tfrac12N\rho\sum_{ij}x_ix_jg_{ij}\,d^3r$, where the factor $\tfrac12$ prevents double counting. Each pair carries the energy $v_{ij}$, so the energy per particle in excess of the ideal gas is
\begin{equation}\label{energy}
u=\frac{\rho}{2}\int_r\sum_{ij}x_ix_j\,v_{ij}\,g_{ij}.
\end{equation}
By the virial theorem each pair adds $-(r/3)\,v_{ij}'/V$ to the pressure $P$, where $V$ is the volume and the prime denotes $d/dr$. With $Z=\beta P/\rho$, the virial route therefore gives
\begin{equation}\label{virial}
Z_v=1-\frac{\beta\rho}{6}\int_r\sum_{ij}x_ix_j\,r\,v_{ij}'\,g_{ij}.
\end{equation}

For the energy route, let $A_{\rm ex}$ be the excess Helmholtz free energy and $f=\beta A_{\rm ex}/N$. Thermodynamics requires
\begin{equation}\label{thermo}
\left(\frac{\partial f}{\partial\beta}\right)_\rho=u,\qquad
\rho\left(\frac{\partial f}{\partial\rho}\right)_\beta=Z-1 .
\end{equation}
Integrating the first relation from a reference value $\beta_0$ and inserting the result in the second gives
\begin{equation}\label{route}
Z_E=1+\rho\frac{\partial}{\partial\rho}\left[f_0(\rho)+\int_{\beta_0}^{\beta}u(\beta',\rho)\,d\beta'\right].
\end{equation}
The function $f_0(\rho)$ is the free energy on the reference isotherm and has to be supplied. To relate $Z_E$ to $Z_v$, we look for a single function $f$ whose two derivatives reproduce Eqs.~\eqref{energy} and \eqref{virial} when $g$ solves the HNC equations.

\subsection*{Constructing the functional}

A functional $\Phi[g]$ assigns a number to any admissible set of functions $g_{ij}$, whether or not they solve the closure. We seek one whose first-order change, under a small symmetric change $\delta g_{ij}=\delta h_{ij}$ at fixed $\beta$ and $\rho$, is
\begin{equation}\label{variation}
\delta\Phi=\frac{\rho}{2}\int_r\sum_{ij}x_ix_j\,R_{ij}\,\delta g_{ij}.
\end{equation}
The prefactor is chosen so that the term containing the potential is $\beta\,\delta u$, as a free energy requires. It remains to write each part of the right-hand side as the change of something.

\paragraph{Local terms.} Three of the four terms of $R_{ij}$ depend on $g_{ij}$ at the same distance $r$, and ordinary calculus integrates them. Since $\delta(g\ln g)=(\ln g+1)\,\delta g$ and $\delta h=\delta g$,
\begin{equation}\label{local}
(\ln g+\beta v-h)\,\delta g=\delta\left(g\ln g+\beta vg-h-\tfrac12h^2\right).
\end{equation}

\paragraph{The direct correlation term.} The function $c_{ij}(r)$ depends on $g$ at all distances, but Eq.~\eqref{oz} involves one wave number at a time. We therefore move to Fourier space. For real radial functions Parseval's theorem reads $\int_r c\,\delta h=\int_k\hat c\,\delta\hat h$. Using $\rho x_ix_j=\rho_i\rho_j/\rho$ and the symmetry of the matrices, we find
\begin{equation}
\frac{\rho}{2}\int_r\sum_{ij}x_ix_j\,c_{ij}\,\delta h_{ij}
=\frac{1}{2\rho}\int_k\operatorname{tr}(C\,\delta H)
=\frac{1}{2\rho}\int_k\operatorname{tr}\left[(I-S^{-1})\,\delta H\right].
\end{equation}
Jacobi's formula for an invertible matrix states that $\delta\ln\det S=\operatorname{tr}(S^{-1}\delta S)$, and here $\delta S=\delta H$. Hence
\begin{equation}\label{nonlocal}
\frac{\rho}{2}\int_r\sum_{ij}x_ix_j\,c_{ij}\,\delta h_{ij}
=-\frac{1}{2\rho}\,\delta\int_k\left[\ln\det(I+H)-\operatorname{tr}H\right].
\end{equation}
The logarithm is real because $S$ is positive definite.

\paragraph{The result.} Add the two parts, and fix the constant of integration so that $\Phi=0$ for the ideal gas, where $v=0$ and $g=1$. This gives the Morita--Hiroike functional:
\begin{equation}\label{mh}
\begin{split}
\Phi[g]={}&\frac{\rho}{2}\int_r\sum_{ij}x_ix_j\left[g_{ij}\ln g_{ij}+\beta v_{ij}g_{ij}-h_{ij}-\tfrac12h_{ij}^2\right]\\
&-\frac{1}{2\rho}\int_k\left[\ln\det(I+H)-\operatorname{tr}H\right].
\end{split}
\end{equation}
For a single species it reduces to
\begin{equation}
\Phi[g]=\frac{\rho}{2}\int_r\left[g\ln g+\beta vg-h-\tfrac12h^2\right]
-\frac{1}{2\rho}\int_k\left[\ln(1+\rho\hat h)-\rho\hat h\right].
\end{equation}

By Eqs.~\eqref{local} and \eqref{nonlocal}, the functional obeys Eq.~\eqref{variation}. If the closure holds, then $\delta\Phi=0$ for every $\delta g$. Conversely, suppose that $\delta\Phi=0$ for every $\delta g$. Choosing a change confined to one pair of species and to a narrow interval of $r$ shows that $R_{ij}$ vanishes there. The stationary points of $\Phi$ are therefore the solutions of the HNC equations. We denote the solution on our branch by $g_*$ and the stationary value by $f_*(\beta,\rho)=\Phi[g_*]$.

\subsection*{Separating energy and entropy}

Parseval's theorem also gives
\begin{equation}
\frac{\rho}{4}\int_r\sum_{ij}x_ix_jh_{ij}^2=\frac{1}{4\rho}\int_k\operatorname{tr}H^2 ,
\end{equation}
so the quadratic term of Eq.~\eqref{mh} can be moved into the integral over $k$. In terms of the eigenvalues $H_\alpha$ of $H$, the functional becomes
\begin{equation}\label{split}
\Phi=\beta u[g]+w[g],
\end{equation}
with $u[g]$ given by Eq.~\eqref{energy} and
\begin{equation}\label{w}
w=\frac{\rho}{2}\int_r\sum_{ij}x_ix_j\left(g_{ij}\ln g_{ij}-h_{ij}\right)-\frac{1}{2\rho}\int_k\sum_\alpha L(H_\alpha),
\end{equation}
where $L(x)=\ln(1+x)-x+\tfrac12x^2$. The part $w$ contains neither the temperature nor the potentials. Both derivatives below rest on this fact.

\subsection*{The temperature derivative}

When $\beta$ changes at fixed $\rho$, the value $f_*$ changes for two reasons: $\beta$ appears explicitly in $\Phi$, and the solution $g_*$ shifts. The chain rule and Eq.~\eqref{variation} give
\begin{equation}\label{dbeta}
\frac{\partial f_*}{\partial\beta}
=u[g_*]+\frac{\rho}{2}\int_r\sum_{ij}x_ix_j\,R_{ij}\,\frac{\partial g_{*ij}}{\partial\beta}
=u[g_*].
\end{equation}
The shift drops out because $R_{ij}=0$. The temperature derivative of the stationary value is thus the HNC energy.

\subsection*{The density derivative}

Density appears in many places in Eq.~\eqref{mh}. Most of them disappear if lengths are measured in units of the mean spacing $\rho^{-1/3}$. Define
\begin{equation}
\mathbf y=\rho^{1/3}\mathbf r,\qquad \mathbf p=\rho^{-1/3}\mathbf k,\qquad G_{ij}(y)=g_{ij}(r).
\end{equation}
Then $\rho\,d^3r=d^3y$ and $d^3k/\rho=d^3p$, while
\begin{equation}
H_{ij}=\sqrt{x_ix_j}\int d^3y\,\left[G_{ij}(y)-1\right]e^{-i\mathbf p\cdot\mathbf y}.
\end{equation}
At fixed $G$, both terms of Eq.~\eqref{w} are therefore independent of $\rho$. Compressing the fluid together with its pair structure leaves $w$ unchanged. The density survives in the argument of the potential:
\begin{equation}\label{scaled}
\Phi=w[G]+\frac{\beta}{2}\int d^3y\sum_{ij}x_ix_j\,G_{ij}(y)\,v_{ij}(\rho^{-1/3}y).
\end{equation}

At a given density, a change of $G$ is a change of $g$, so $\Phi$ is stationary with respect to $G$ as well. The shift of the solution with density drops out, just as in Eq.~\eqref{dbeta}. For the explicit dependence we use
\begin{equation}
\rho\frac{\partial}{\partial\rho}\,v_{ij}(\rho^{-1/3}y)=-\frac{r}{3}\,v_{ij}'(r).
\end{equation}
Inserting this in the derivative of Eq.~\eqref{scaled} and returning to $r$ gives
\begin{equation}\label{drho}
\rho\frac{\partial f_*}{\partial\rho}
=-\frac{\beta\rho}{6}\int_r\sum_{ij}x_ix_j\,r\,v_{ij}'\,g_{*ij}=Z_v-1 .
\end{equation}
The density derivative of the stationary value thus yields the HNC virial pressure.

\subsection*{Agreement of the routes}

Equations~\eqref{dbeta} and \eqref{drho} are the two relations~\eqref{thermo}, satisfied by one function. We therefore identify $f_*$ with the HNC value of $\beta A_{\rm ex}/N$. By Eq.~\eqref{split}, $-k_Bw[g_*]$ is then the excess entropy per particle. The free energy follows from the solution at a single state, without integration along a path.

The mixed second derivatives of $f_*$ are equal, which gives the Maxwell relation
\begin{equation}\label{maxwell}
\left(\frac{\partial Z_v}{\partial\beta}\right)_\rho=\rho\left(\frac{\partial u}{\partial\rho}\right)_\beta .
\end{equation}
Now differentiate under the integral in Eq.~\eqref{route}, for a path from $\beta_0$ to $\beta$ that stays on the branch. Equation~\eqref{maxwell} turns the integrand into $\partial Z_v/\partial\beta'$, so
\begin{equation}
Z_E(\beta,\rho)-Z_v(\beta,\rho)=1+\rho\frac{df_0}{d\rho}-Z_v(\beta_0,\rho).
\end{equation}
The right-hand side does not depend on $\beta$. By Eq.~\eqref{drho} it vanishes when the reference is the HNC free energy itself, $f_0=f_*(\beta_0,\rho)$. With that reference,
\begin{equation}
Z_E(\beta,\rho)=Z_v(\beta,\rho)
\end{equation}
identically on the branch. No expansion in density or coupling strength was used.

The proof extends to a restricted search. Let $G_{ij}(y;\lambda)$ be a family of trial functions of the scaled distance, with a parameter $\lambda$ and no other dependence on $\beta$ or $\rho$. Suppose that $\Phi$ is smooth in $\lambda$, and that $\partial\Phi/\partial\lambda=0$ has a smooth solution $\lambda_*(\beta,\rho)$. The shift of $\lambda_*$ then drops out of both derivatives. Equations~\eqref{dbeta}, \eqref{drho} and \eqref{maxwell} consequently hold with $u$ and $Z_v$ computed from the stationary trial function. This form of the result reduces the following illustration to one equation in one unknown.

\subsection*{Illustration: a model of molten KCl at 1050 K}

Take two species with $x_\pm=\tfrac12$ and $z_\pm=\pm1$, and assume the potentials
\begin{equation}
v_{++}=v_{--}=\frac{q^2}{r},\qquad v_{+-}=-\frac{q^2}{r}+E_0\left(\frac{r_0}{r}\right)^9 .
\end{equation}
The exponent 9 and the strength $E_0=0.15$ eV are assumed. The length $r_0=a/2$ is the nearest-neighbour distance in the rock-salt crystal, whose lattice constant at room temperature is $a=6.29$ \AA{} (compiled value, Wikipedia). The cubic cell holds 8 ions. The melt is assumed to occupy 1.3 times the volume of the crystal, so $\rho=24.7$ nm$^{-3}$.

\paragraph{Trial structure.} Let all $g_{ij}$ vanish inside a hole of radius $d$, where $g\ln g$ and $vg$ are taken as zero. Outside the hole set $g_{ij}=1$, except that $g_{+-}=1+\eta$ in the shell $d<r<bd$. The ratio $b=1.3$ is assumed and held fixed. Define
\begin{equation}
\lambda=\frac{2\pi}{3}\rho d^3,\qquad t=b^3-1,\qquad \eta=\frac{1}{\lambda t}.
\end{equation}
The parameter $\lambda$ is the mean number of ions of each species displaced from the hole. The choice of $\eta$ puts one extra counter-ion in the shell, which neutralizes the central ion. At fixed $\lambda$ all lengths scale as $\rho^{-1/3}$, as the restricted search requires.

\paragraph{Energy and virial.} In the Coulomb energy the like and unlike pairs cancel, apart from the extra counter-ion. The repulsion acts between unlike pairs at all $r>d$. Equation~\eqref{energy} gives $u=u_C+u_R$ with
\begin{equation}
u_C=-\frac{3(b^2-1)}{4t}\,\frac{q^2}{d},\qquad
u_R=\frac{E_0}{4}\left(\frac{r_0}{d}\right)^9\left(\lambda+\frac{1-b^{-6}}{t}\right).
\end{equation}
A potential proportional to $r^{-n}$ has $rv'=-nv$, so Eq.~\eqref{virial} becomes
\begin{equation}
Z_v=1+\beta\left(\tfrac13u_C+3u_R\right).
\end{equation}

\paragraph{Entropy part.} With $\kappa=kd$, the averages of $\sin(kr)/(kr)$ over the hole and over the shell are
\begin{equation}
F(\kappa)=\frac{3(\sin\kappa-\kappa\cos\kappa)}{\kappa^3},\qquad
F_s(\kappa)=\frac{b^3F(b\kappa)-F(\kappa)}{t}.
\end{equation}
Then $H_{++}=H_{--}=-\lambda F$ and $H_{+-}=F_s-\lambda F$. The eigenvalues are their sum and difference, $H_n=F_s-2\lambda F$ and $H_z=-F_s$. Using $\rho d^3=3\lambda/(2\pi)$, Eq.~\eqref{w} becomes
\begin{equation}
w=\lambda-\frac12+\frac{1+\lambda t}{2}\ln\left(1+\frac{1}{\lambda t}\right)
-\frac{1}{6\pi\lambda}\int_0^\infty\kappa^2\left[L(H_n)+L(H_z)\right]d\kappa .
\end{equation}

\paragraph{Results.} Numerical solution of $\partial(\beta u+w)/\partial\lambda=0$, by secant steps from the starting values $\lambda=0.85$ and $\lambda=0.82$, gives $\lambda_*=0.836$, a hole radius $d=2.53$ \AA{} and a shell height $1+\eta=2.00$. The structure factor matrix is positive definite: $1+H_z>0$ because $F_s<1$ for $\kappa>0$, and the smallest value of $1+H_n$ is 0.222. The energies per ion are $u_C=-2.46$ eV and $u_R=0.402$ eV. With $w=1.32$, the stationary value is $f_*=-21.5$. These numbers belong to the assumed potentials and the trial family.

The table compares the two sides of each derived relation. Derivatives are central differences with a relative step of 0.001 in $\beta$ or $\rho$, and $\lambda_*$ is determined anew at each neighbouring state.

\begin{center}
\begin{tabular}{llll}
\hline
First expression & Value & Second expression & Value\\
\hline
$u_C+u_R$ & $-2.06$ eV & $\partial f_*/\partial\beta$ & $-2.06$ eV\\
$\rho k_BT\,Z_v$ & $1.89$ GPa & $\rho k_BT\,(1+\rho\,\partial f_*/\partial\rho)$ & $1.89$ GPa\\
$\partial Z_v/\partial\beta$ & $0.243$ eV & $\rho\,\partial u/\partial\rho$ & $0.243$ eV\\
\hline
\end{tabular}
\end{center}

To see what stationarity contributes, hold $d$ at the value above while $\beta$ and $\rho$ change, so that $\lambda\propto\rho$ and the neighbouring states are no longer stationary. The left side of Eq.~\eqref{maxwell} is then $\tfrac13u_C+3u_R=0.386$ eV, whereas the right side is $\tfrac14E_0\lambda(r_0/d)^9=0.224$ eV, and the routes disagree. When the hole radius follows the stationary point of the functional, both sides equal $0.243$ eV.